# Pair-Density Fourier Components by Three FFTs and the Alias-Free Grid: verification in Python

```python
"""Pair-density Fourier components by three FFTs, and the alias-free grid.

Result under test, for a cubic cell of side a and G = (2 pi/a) g:
  M(G) = integral over the cell of conj(psi_n,k) exp(-i(q+G).r) psi_m,k+q
       = sum over G' of conj(c_n(G')) c_m(G'+G)
is obtained for all G from two inverse FFTs, a product and one forward FFT.
If the indices of both states run from -s to s on each axis, all components are exact
if and only if the grid has N >= 4s+1 points per axis (general coefficients).
If only |g| <= p is wanted, the condition is N >= 2s+p+1.
c_n, c_m: plane-wave coefficients; g: integer triple; k, q: wave vectors.
Lengths are in nm and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def sphere(radius):
    """Integer triples with length not above radius."""
    r = int(np.floor(radius + 1e-12))
    axis = np.arange(-r, r + 1)
    pts = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    pts = pts.reshape(-1, 3)
    return pts[(pts**2).sum(1) <= radius**2 + 1e-9]


def read(table, g):
    """Values stored at integer indices g, negative ones wrapped."""
    return table[tuple((g % table.shape[0]).T)]


def pair_fft(idx_n, c_n, idx_m, c_m, size):
    """Two inverse FFTs, one product, one forward FFT."""
    dim = idx_n.shape[1]
    periodic = []
    for idx, c in ((idx_n, c_n), (idx_m, c_m)):
        box = np.zeros((size,) * dim, complex)
        box[tuple((idx % size).T)] = c
        periodic.append(np.fft.ifftn(box) * size**dim)
    return np.fft.fftn(periodic[0].conj() * periodic[1]) / size**dim


def pair_direct(idx_n, c_n, idx_m, c_m, size=25):
    """Explicit double sum, in a table large enough to avoid wrapping."""
    dim = idx_n.shape[1]
    diff = (idx_m[None] - idx_n[:, None]).reshape(-1, dim)
    assert 2 * np.abs(diff).max() < size
    table = np.zeros((size,) * dim, complex)
    product = (np.conj(c_n)[:, None] * c_m[None]).ravel()
    np.add.at(table, tuple((diff % size).T), product)
    return table, np.unique(diff, axis=0)


def max_error(table, reference, g):
    return np.abs(read(table, g) - read(reference, g)).max()


# Model crystal: one Gaussian well -depth*exp(-r^2/width^2) per cell
a, depth, width, e_cut = 0.5, 60.0, 0.1, 100.0
k = np.array([0.10, 0.20, 0.30])      # in units of 2 pi/a
q = np.array([0.25, 0.00, 0.00])      # in units of 2 pi/a
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
b = 2 * np.pi / a
g_cut = np.sqrt(e_cut / kinetic)
ratio = g_cut / b
s = int(np.floor(ratio))
waves = sphere(ratio)
n_pw = len(waves)


def well_coefficient(g):
    """Fourier coefficient of the periodic sum of wells, in eV."""
    g2 = (g**2).sum(-1) * b**2
    return -depth * (np.sqrt(np.pi) * width / a)**3 * np.exp(-g2 * width**2 / 4)


# Check the well coefficient against integration of its Gaussian factors
for triple in ((0, 0, 0), (1, 0, 2), (3, 1, 1)):
    factors = [quad(lambda x: np.exp(-(x / width)**2) * np.cos(j * b * x),
                    -1.0, 1.0, epsabs=1e-13, limit=200)[0] / a for j in triple]
    assert abs(-depth * np.prod(factors)
               - well_coefficient(np.array(triple))) < 1e-9


def bands(kvec):
    h = well_coefficient(waves[:, None] - waves[None])
    h = h + np.diag(kinetic * b**2 * ((waves + kvec)**2).sum(1))
    energy, vec = np.linalg.eigh(h)
    for j in range(4):                # fix the arbitrary sign
        vec[:, j] *= np.sign(vec[np.argmax(np.abs(vec[:, j])), j])
    return energy, vec


e_k, v_k = bands(k)
e_kq, v_kq = bands(k + q)
assert e_k[1] - e_k[0] > 1e-3
assert min(e_kq[1] - e_kq[0], e_kq[2] - e_kq[1]) > 1e-3
c_n, c_m = v_k[:, 0], v_kq[:, 1]
exact, differences = pair_direct(waves, c_n, waves, c_m)
assert np.sqrt((differences**2).sum(1).max()) <= 2 * ratio

# Coefficients of equal size and random phase: no accidental cancellation
rng = np.random.default_rng(7)
r_n = np.exp(2j * np.pi * rng.random(n_pw)) / np.sqrt(n_pw)
r_m = np.exp(2j * np.pi * rng.random(n_pw)) / np.sqrt(n_pw)
r_exact, _ = pair_direct(waves, r_n, waves, r_m)

# Definition: quadrature with complete Bloch functions, phases included
node, weight = np.polynomial.legendre.leggauss(48)
x, wx = a * (node + 1) / 2, a * weight / 2


def bloch(coeff, kvec):
    box = np.zeros((2 * s + 1,) * 3, complex)
    box[tuple((waves + s).T)] = coeff
    j = np.arange(-s, s + 1)
    ph = [np.exp(1j * b * np.outer(x, j + kvec[i])) for i in range(3)]
    return np.einsum("abc,xa,yb,zc->xyz", box, *ph, optimize=True) / a**1.5


quad_error = 0.0
samples = np.array([[0, 0, 0], [1, 0, 0], [2, -1, 1], [4, 0, 0], [8, 0, 0]])
for left, right in ((c_n, c_m), (r_n, r_m)):
    density = bloch(left, k).conj() * bloch(right, k + q)
    fft17 = pair_fft(waves, left, waves, right, 4 * s + 1)
    for g in samples:
        f = [wx * np.exp(-1j * b * (q[i] + g[i]) * x) for i in range(3)]
        integral = np.einsum("xyz,x,y,z->", density, *f, optimize=True)
        quad_error = max(quad_error, abs(integral - read(fft17, g[None])[0]))
assert quad_error < 1e-10

# Alias identity and both sides of every grid threshold
axis = np.arange(-2 * s, 2 * s + 1)
cube = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
for size in range(2 * s + 1, 4 * s + 4):
    table = pair_fft(waves, r_n, waves, r_m, size)
    folded = np.zeros((size,) * 3, complex)
    np.add.at(folded, tuple((cube % size).T), read(r_exact, cube))
    assert np.abs(table - folded).max() < 1e-12
    for p in range(2 * s + 1):
        error = max_error(table, r_exact, sphere(p))
        if size >= 2 * s + p + 1:
            assert error < 1e-12
        else:
            assert error > 1e-5
    all_error = max_error(table, r_exact, differences)
    assert (all_error < 1e-12) if size >= 4 * s + 1 else (all_error > 1e-5)

# Lopsided index ranges on one axis: N >= 1 + both index widths
idx1, idx2 = np.arange(-5, 5)[:, None], np.arange(-4, 5)[:, None]
d1 = np.exp(2j * np.pi * rng.random(len(idx1)))
d2 = np.exp(2j * np.pi * rng.random(len(idx2)))
ref1, diff1 = pair_direct(idx1, d1, idx2, d2)
need1 = 1 + int(np.ptp(idx1)) + int(np.ptp(idx2))
for size in range(10, 22):
    error = max_error(pair_fft(idx1, d1, idx2, d2, size), ref1, diff1)
    assert (error < 1e-12) if size >= need1 else (error > 1e-3)

# Rounding: the highest occupied index, not the doubled radius, decides
odd_ratio = 4.6
w2 = sphere(odd_ratio)
f1 = np.exp(2j * np.pi * rng.random(len(w2))) / np.sqrt(len(w2))
f2 = np.exp(2j * np.pi * rng.random(len(w2))) / np.sqrt(len(w2))
ref2, diff2 = pair_direct(w2, f1, w2, f2)
n_index = 4 * int(odd_ratio) + 1
n_radius = 2 * int(2 * odd_ratio) + 1
assert n_index < n_radius
assert max_error(pair_fft(w2, f1, w2, f2, n_index), ref2, diff2) < 1e-12
assert max_error(pair_fft(w2, f1, w2, f2, n_index - 1), ref2, diff2) > 1e-5

# Norm and orthogonality at q = 0 are right even on the smallest grid
small = 2 * s + 1
norm = pair_fft(waves, c_n, waves, c_n, small)[0, 0, 0].real
overlap = abs(pair_fft(waves, c_n, waves, v_k[:, 1], small)[0, 0, 0])
own_exact, own_diff = pair_direct(waves, c_n, waves, c_n)
own_error = max_error(pair_fft(waves, c_n, waves, c_n, small),
                      own_exact, own_diff)
assert abs(norm - 1) < 1e-12 and overlap < 1e-12 and own_error > 1e-5

print(f"cell side a = {a:.2f} nm, 2 pi/a = {b:.4f} nm^-1")
print(f"well depth = {depth:.1f} eV, width parameter = {width:.2f} nm")
print("k in units of 2 pi/a =", k, "; q =", q)
print(f"wave-function cutoff energy = {e_cut:.1f} eV")
print(f"cutoff radius G_c = {g_cut:.3f} nm^-1; G_c a/(2 pi) = {ratio:.4f}")
print(f"doubled radius = {2*g_cut:.3f} nm^-1, "
      f"energy = {kinetic*(2*g_cut)**2:.1f} eV")
print(f"largest index s = {s}; plane waves = {n_pw}")
print(f"possible pair-density components = {len(differences)}")
print(f"alias-free points per axis 4s+1 = {4*s+1}")
print(f"band 1 at k = {e_k[0]:.4f} eV; band 2 at k+q = {e_kq[1]:.4f} eV")
print("direct-sum components M(g), dimensionless:")
for g in ((0, 0, 0), (1, 0, 0), (4, 0, 0), (-5, 0, 0), (-8, 0, 0), (8, 0, 0)):
    print(f"  g = {g}: {read(exact, np.array([g]))[0].real:+.8f}")
print("N | FFT M(4,0,0) | max error |g|<=4 | max error all g")
g4 = np.array([[4, 0, 0]])
for size in (9, 12, 13, 16, 17, 18):
    table = pair_fft(waves, c_n, waves, c_m, size)
    near = max_error(table, exact, sphere(s))
    full = max_error(table, exact, differences)
    print(f"  {size:2d} | {read(table, g4)[0].real:+.8f} | {near:.2e} | {full:.2e}")
    assert (full < 1e-12) if size >= 4 * s + 1 else (full > 1e-9)
    if size in (9, 12):
        partner = read(exact, g4 - np.array([[size, 0, 0]]))[0]
        assert abs(read(table, g4)[0] - read(exact, g4)[0] - partner) < 1e-12
print(f"largest |M| in the pair density = {np.abs(exact).max():.6f}")
print(f"N = {small}, q = 0, band 1 with itself: norm = {norm:.12f}")
print(f"  overlap of bands 1 and 2 = {overlap:.1e}; "
      f"max error all g = {own_error:.2e}")
print(f"largest quadrature-FFT difference = {quad_error:.1e}")
print(f"lopsided ranges -5..4 and -4..4: points needed = {need1}")
print(f"G_c a/(2 pi) = {odd_ratio}: needed N = {n_index}, "
      f"full doubled sphere N = {n_radius}")
print("operation estimates: direct = n_pw^2, FFT = 3 N^3 log2(N^3)")
for top in (4, 8, 16):
    count, size = len(sphere(top)), 4 * top + 1
    print(f"  s = {top:2d}: n_pw = {count}, N = {size}, direct = {count**2:.2e}, "
          f"FFT = {3*size**3*np.log2(size**3):.2e}")
print("PASS")
```

Printed output:

```
cell side a = 0.50 nm, 2 pi/a = 12.5664 nm^-1
well depth = 60.0 eV, width parameter = 0.10 nm
k in units of 2 pi/a = [0.1 0.2 0.3] ; q = [0.25 0.   0.  ]
wave-function cutoff energy = 100.0 eV
cutoff radius G_c = 51.232 nm^-1; G_c a/(2 pi) = 4.0769
doubled radius = 102.463 nm^-1, energy = 400.0 eV
largest index s = 4; plane waves = 257
possible pair-density components = 1797
alias-free points per axis 4s+1 = 17
band 1 at k = -22.0237 eV; band 2 at k+q = -3.5338 eV
direct-sum components M(g), dimensionless:
  g = (0, 0, 0): -0.13042980
  g = (1, 0, 0): -0.48080055
  g = (4, 0, 0): -0.09893454
  g = (-5, 0, 0): +0.04354796
  g = (-8, 0, 0): +0.00004038
  g = (8, 0, 0): -0.00001874
N | FFT M(4,0,0) | max error |g|<=4 | max error all g
   9 | -0.05538657 | 4.35e-02 | 5.11e-01
  12 | -0.09889416 | 4.04e-05 | 1.53e-01
  13 | -0.09893454 | 3.33e-16 | 4.35e-02
  16 | -0.09893454 | 3.33e-16 | 4.04e-05
  17 | -0.09893454 | 4.44e-16 | 4.44e-16
  18 | -0.09893454 | 6.67e-16 | 6.67e-16
largest |M| in the pair density = 0.510543
N = 9, q = 0, band 1 with itself: norm = 1.000000000000
  overlap of bands 1 and 2 = 7.3e-17; max error all g = 8.51e-01
largest quadrature-FFT difference = 1.1e-14
lopsided ranges -5..4 and -4..4: points needed = 18
G_c a/(2 pi) = 4.6: needed N = 17, full doubled sphere N = 19
operation estimates: direct = n_pw^2, FFT = 3 N^3 log2(N^3)
  s =  4: n_pw = 257, N = 17, direct = 6.60e+04, FFT = 1.81e+05
  s =  8: n_pw = 2109, N = 33, direct = 4.45e+06, FFT = 1.63e+06
  s = 16: n_pw = 17077, N = 65, direct = 2.92e+08, FFT = 1.49e+07
PASS
```
